# Metastable wrong-orbital solutions of DFT+U in a two-orbital model: a program that tests the result

```python
# One electron (n_a + n_b = 1, one spin, T = 0, Fermi level 0) in orbitals a, b at
# -delta/2, +delta/2, each coupled to an identical wide flat bath (level half-width Gam),
# with Hubbard term E_U = (U/2) Tr[n(1-n)].  m = n_a - n_b; wrong solution m = -s < 0.
# Claims: for diagonal n,
#   E(m) = -(2Gam/pi) ln cos(pi m/2) - delta m/2 + U(1-m^2)/4,
#   a wrong solution that is a local minimum exists iff U > Uc = pi Gam (1+y^2),
#   (1+y^2) arctan y - y = delta/(2 Gam).
# With off-diagonal n_ab allowed it is a saddle: rotation energy -delta s sin^2(phi),
# SCF gain of n_ab = U m/(delta + U m).
# Independent road: explicit diagonalisation with a log-discretised bath. Units: eV.
import numpy as np
import sympy as sp
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
Gam, delta, U = 0.2, 0.5, 3.0
step = 0.5
t = np.arange(-13 + step / 2, 13, step)
bath_e = Gam * np.concatenate([-np.exp(t), np.exp(t)])
bath_v = np.sqrt(Gam / pi * np.abs(bath_e) * step)
H1 = np.diag(np.concatenate([[0.0], bath_e]))
H1[0, 1:] = bath_v
H1[1:, 0] = bath_v
M = H1.shape[0]
H2 = np.kron(np.eye(2), H1)
idx = [0, M]
TOL = 3e-5  # bath cutoffs exp(-13) ~ 2e-6 times a logarithm

def solve1(e):  # occupation and T = Omega - e n of one level
    H = H1.copy(); H[0, 0] = e
    w, v = np.linalg.eigh(H); occ = w < 0
    n = np.sum(v[0, occ] ** 2)
    return n, w[occ].sum() - e * n

def solve2(h):  # 2x2 occupation matrix and T for a 2x2 level matrix h
    H = H2.copy(); H[np.ix_(idx, idx)] = h
    w, v = np.linalg.eigh(H); occ = w < 0
    c = v[idx][:, occ]; n = c @ c.T
    return n, w[occ].sum() - np.trace(h @ n)

h0 = np.diag([-delta / 2, delta / 2])
def energy2(h, Uv):
    n, T = solve2(h)
    return T + np.trace(h0 @ n) + Uv / 2 * np.trace(n - n @ n)

def scf_diag(Uv, na, nb, its):
    for _ in range(its):
        na = solve1(-delta / 2 + Uv * (0.5 - na))[0]
        nb = solve1(delta / 2 + Uv * (0.5 - nb))[0]
    return na, nb

g = lambda e: 0.5 - np.arctan(e / Gam) / pi
Tf = lambda n: -Gam / pi * np.log(np.sin(pi * n))
Ef = lambda m: -2 * Gam / pi * np.log(np.cos(pi * m / 2)) - delta * m / 2 + U * (1 - m * m) / 4
def threshold(d):
    y = brentq(lambda y: (1 + y * y) * np.arctan(y) - y - d / (2 * Gam), 0, 1e4, xtol=1e-14)
    return y, pi * Gam * (1 + y * y)
def Uc_direct(d):
    f = lambda s: (d + 2 * Gam * np.tan(pi * s / 2)) / s
    return minimize_scalar(f, bounds=(1e-6, 1 - 1e-9), method='bounded', options={'xatol': 1e-13}).fun

# occupation and band energy
nref, Tref = solve1(Gam)
for e in (-1.5, -0.3, -0.05, 0.08, 0.5, 2.0):
    n, T = solve1(e)
    assert abs(n - g(e)) < TOL
    assert abs((T - Tref) - (Tf(n) - Tf(nref))) < TOL
# one electron puts the Fermi level midway between the levels
shift = brentq(lambda l: solve1(0.9 + l)[0] + solve1(-0.3 + l)[0] - 1, -0.8, 0.2)
assert abs(shift + 0.3) < 1e-4
# monotonic fold function
ys = sp.symbols('y', positive=True)
assert sp.simplify(sp.diff((1 + ys**2) * sp.atan(ys) - ys, ys) - 2 * ys * sp.atan(ys)) == 0
# threshold from the diagonalised bath
Uc_diag = {}
for d in (0.05, 0.5, 2.0):
    r = minimize_scalar(lambda e: (d + 2 * e) / (1 - 2 * solve1(e)[0]),
                        bounds=(0.02, 3.0), method='bounded', options={'xatol': 1e-6})
    Uc_diag[d] = r.fun
    assert abs(r.fun / threshold(d)[1] - 1) < 1e-4
    assert r.fun > d + pi * Gam
yc, Uc = threshold(delta)
sc = 2 / pi * np.arctan(yc)
lo = scf_diag(0.99 * Uc, 0.02, 1.0, 150)
hi = scf_diag(1.01 * Uc, 0.02, 1.0, 150)
assert lo[0] > lo[1] and hi[0] < hi[1]
assert abs(sum(lo) - 1) < TOL and abs(sum(hi) - 1) < TOL
# limits; neglected terms are O((d/Gam)^(2/3)) relative and O(Gam sqrt(Gam/d))
small = lambda d: pi * Gam * (1 + (3 * d / (4 * Gam)) ** (2 / 3))
large = lambda d: d + 4 * np.sqrt(Gam * d / pi) + 8 * Gam / pi
d = 1e-4 * Gam
assert abs((Uc_direct(d) - pi * Gam) / (small(d) - pi * Gam) - 1) < 1e-3
d = 1e4 * Gam
assert abs(Uc_direct(d) - large(d)) < 0.01 * Gam

# the three solutions
res = lambda m: 2 * Gam * np.tan(pi * m / 2) - delta - U * m
ms = {'right': brentq(res, 1e-9, 1 - 1e-9), 'mid': brentq(res, -sc, -1e-9),
      'wrong': brentq(res, -1 + 1e-9, -sc)}
out = {}
for k, m in ms.items():
    ea = -(delta + U * m) / 2
    na = (1 + m) / 2
    assert abs(solve1(ea)[0] - na) < TOL and abs(solve1(-ea)[0] - (1 - na)) < TOL
    x = np.tan(pi * m / 2)
    curv = pi * Gam * (1 + x * x) - U
    gain = U / (pi * Gam * (1 + x * x))
    dn = 1e-4
    fd = (solve1(ea - U * dn)[0] - solve1(ea + U * dn)[0]) / (2 * dn)
    assert abs(fd / gain - 1) < 1e-3
    pts = [solve1(ea + j * 0.02 * np.hypot(ea, Gam)) for j in range(-4, 5)]
    nn = np.array([p[0] for p in pts])
    EE = np.array([p[1] - pts[4][1] for p in pts]) - delta / 2 * nn + U / 2 * nn * (1 - nn)
    sca = np.ptp(nn)
    co = np.polyfit((nn - nn[4]) / sca, EE, 5)[::-1]
    assert abs(co[1] / sca) < 1e-3
    assert abs(2 * co[2] / sca**2 / curv - 1) < 3e-3
    eta = 1e-4
    tg = solve2(np.array([[ea, -U * eta], [-U * eta, -ea]]))[0][0, 1] / eta
    tgain = U * m / (delta + U * m)
    assert abs(tg / tgain - 1) < 1e-3
    out[k] = (m, na, ea, curv, gain, tgain, Ef(m), energy2(np.diag([ea, -ea]), U))
assert out['wrong'][3] > 0 > out['mid'][3] and out['right'][3] > 0
assert out['wrong'][5] > 1 > out['right'][5]
excess = out['wrong'][6] - out['right'][6]
barrier = out['mid'][6] - out['wrong'][6]
assert abs(out['wrong'][7] - out['right'][7] - excess) < TOL and excess > 0
assert abs(out['mid'][7] - out['wrong'][7] - barrier) < TOL and barrier > 0
sw, ew = -ms['wrong'], out['wrong'][2]
nw = scf_diag(U, 0.1, 0.95, 25)
assert abs(nw[1] - nw[0] - sw) < 2 * TOL
# rotation of the occupation matrix; phi = pi/2 swaps the orbitals
for phi in (0.2, pi / 4, pi / 2):
    R = np.array([[np.cos(phi), -np.sin(phi)], [np.sin(phi), np.cos(phi)]])
    dE = energy2(R @ np.diag([ew, -ew]) @ R.T, U) - out['wrong'][7]
    assert abs(dE + delta * sw * np.sin(phi) ** 2) < TOL

def scf_full(seed, its):
    n = np.array([[0.0, seed], [seed, 1.0]]); cross = None
    for i in range(its):
        n = solve2(h0 + U * (0.5 * np.eye(2) - n))[0]
        if cross is None and n[0, 0] > n[1, 1]:
            cross = i + 1
    return n, cross
seed = 1e-3
n0, _ = scf_full(0.0, 30)
n1, cross = scf_full(seed, 160)
assert abs(n0[0, 0] - n0[1, 1] + sw) < 2 * TOL and abs(n0[0, 1]) < 1e-5
assert abs(n1[0, 0] - n1[1, 1] - ms['right']) < 2 * TOL and abs(n1[0, 1]) < 1e-5

print(f"Gamma = {Gam} eV, delta = {delta} eV, U = {U} eV")
print(f"bath levels per orbital = {len(bath_e)}")
print(f"delta/(2 Gamma) = {delta/(2*Gam):.4f}")
print(f"y = {yc:.5f}, arctan y = {np.arctan(yc):.5f} rad, 1+y^2 = {1+yc*yc:.5f}")
print(f"s_c = {sc:.5f}, n_a = {(1-sc)/2:.5f}, n_b = {(1+sc)/2:.5f} at threshold")
print(f"Uc (formula) = {Uc:.5f} eV, Uc/Gamma = {Uc/Gam:.4f}")
print(f"pi Gamma = {pi*Gam:.5f} eV, bound delta + pi Gamma = {delta+pi*Gam:.5f} eV")
for d in Uc_diag:
    print(f"delta = {d} eV: Uc formula {threshold(d)[1]:.4f}, diagonalised {Uc_diag[d]:.4f} eV")
    print(f"   small-delta form {small(d):.4f} eV, large-delta form {large(d):.4f} eV")
print(f"SCF U = 0.99 Uc = {0.99*Uc:.4f} eV: n_a = {lo[0]:.4f}, n_b = {lo[1]:.4f}")
print(f"SCF U = 1.01 Uc = {1.01*Uc:.4f} eV: n_a = {hi[0]:.4f}, n_b = {hi[1]:.4f}")
for k, o in out.items():
    print(f"{k}: m = {o[0]:.5f}, n_a = {o[1]:.5f}, n_b = {1-o[1]:.5f}, e_a = {o[2]:.5f} eV")
    print(f"   tan(pi m/2) = {np.tan(pi*o[0]/2):.5f}, E(m) = {o[6]:.5f} eV")
    print(f"   d2E/dn2 = {o[3]:.4f} eV, E''(m) = {o[3]/2:.4f} eV")
    print(f"   diagonal gain = {o[4]:.4f}, off-diagonal gain = {o[5]:.4f}")
print(f"E(wrong) - E(right) = {excess:.5f} eV (diagonalised {out['wrong'][7]-out['right'][7]:.5f} eV)")
print(f"barrier E(mid) - E(wrong) = {barrier:.5f} eV (diagonalised {out['mid'][7]-out['wrong'][7]:.5f} eV)")
print(f"delta*s_w = {delta*sw:.5f} eV, U*s_w = {U*sw:.5f} eV")
print(f"rotation energy at phi = 45 deg = {-delta*sw*np.sin(pi/4)**2:.5f} eV")
print(f"full SCF, no seed, 30 steps: n_a = {n0[0,0]:.4f}, n_b = {n0[1,1]:.4f}")
print(f"full SCF, seed n_ab = {seed}: n_a > n_b first at step {cross}")
print(f"   after 160 steps: n_a = {n1[0,0]:.4f}, n_b = {n1[1,1]:.4f}")
print("verified")
```

Printed output:

```
Gamma = 0.2 eV, delta = 0.5 eV, U = 3.0 eV
bath levels per orbital = 104
delta/(2 Gamma) = 1.2500
y = 1.33637, arctan y = 0.92839 rad, 1+y^2 = 2.78588
s_c = 0.59103, n_a = 0.20449, n_b = 0.79551 at threshold
Uc (formula) = 1.75042 eV, Uc/Gamma = 8.7521
pi Gamma = 0.62832 eV, bound delta + pi Gamma = 1.12832 eV
delta = 0.05 eV: Uc formula 0.8428, diagonalised 0.8428 eV
   small-delta form 0.8342 eV, large-delta form 0.7850 eV
delta = 0.5 eV: Uc formula 1.7504, diagonalised 1.7504 eV
   small-delta form 1.5837 eV, large-delta form 1.7229 eV
delta = 2.0 eV: Uc formula 3.9518, diagonalised 3.9518 eV
   small-delta form 3.0358 eV, large-delta form 3.9366 eV
SCF U = 0.99 Uc = 1.7329 eV: n_a = 0.9377, n_b = 0.0623
SCF U = 1.01 Uc = 1.7679 eV: n_a = 0.1786, n_b = 0.8214
right: m = 0.92245, n_a = 0.96122, n_b = 0.03878, e_a = -1.63367 eV
   tan(pi m/2) = 8.16836, E(m) = 0.14957 eV
   d2E/dn2 = 39.5511 eV, E''(m) = 19.7756 eV
   diagonal gain = 0.0705, off-diagonal gain = 0.8470
mid: m = -0.21303, n_a = 0.39349, n_b = 0.60651, e_a = 0.06954 eV
   tan(pi m/2) = -0.34770, E(m) = 0.77649 eV
   d2E/dn2 = -2.2957 eV, E''(m) = -1.1479 eV
   diagonal gain = 4.2597, off-diagonal gain = 4.5951
wrong: m = -0.88282, n_a = 0.05859, n_b = 0.94141, e_a = 1.07422 eV
   tan(pi m/2) = -5.37111, E(m) = 0.60239 eV
   d2E/dn2 = 15.7546 eV, E''(m) = 7.8773 eV
   diagonal gain = 0.1600, off-diagonal gain = 1.2327
E(wrong) - E(right) = 0.45282 eV (diagonalised 0.45282 eV)
barrier E(mid) - E(wrong) = 0.17410 eV (diagonalised 0.17410 eV)
delta*s_w = 0.44141 eV, U*s_w = 2.64845 eV
rotation energy at phi = 45 deg = -0.22070 eV
full SCF, no seed, 30 steps: n_a = 0.0586, n_b = 0.9414
full SCF, seed n_ab = 0.001: n_a > n_b first at step 34
   after 160 steps: n_a = 0.9612, n_b = 0.0388
verified
```
